# The McWhirter criterion from the approach to collisional equilibrium: verification in Python

```python
# Result under test: for an optically thin dipole line, n_e*q_ul >= 10*A means
#   n_e >= 10*sqrt(3)/(2*sqrt(2)*pi^1.5*c^3*G) * sqrt(T) * dE^3   (atomic units)
# n_e electron density, q_ul de-excitation rate coefficient, A spontaneous rate,
# G thermally averaged effective Gaunt factor, T temperature as an energy,
# dE level gap, f absorption oscillator strength, c speed of light.
# The hydrogen 1s-2p collision data come from the first Born approximation;
# the five-shell model instead uses the constant G implied by 1.6e12.
import numpy as np
from math import factorial, pi, sqrt
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre, spherical_jn

EV = sc.physical_constants['Hartree energy in eV'][0]
KELVIN = sc.physical_constants['hartree-kelvin relationship'][0]
A0 = sc.physical_constants['Bohr radius'][0]
TIME = sc.physical_constants['atomic unit of time'][0]
C = 1 / sc.fine_structure
DENSITY = 1 / (100 * A0)**3          # atomic unit of density in cm^-3
RATE = (100 * A0)**3 / TIME          # atomic unit of rate coefficient in cm^3/s


def einstein_a(gap, f, weight_ratio):
    return 2 * gap**2 * f * weight_ratio / C**3


def deexcitation(gap, f, weight_ratio, temp, gaunt):
    return (4 * sqrt(2) * pi**1.5 / sqrt(3) * weight_ratio * f * gaunt
            / (gap * sqrt(temp)))


def threshold(gap, temp, gaunt):
    return (10 * sqrt(3) / (2 * sqrt(2) * pi**1.5 * C**3 * gaunt)
            * sqrt(temp) * gap**3)


nodes, weights = np.polynomial.legendre.leggauss(600)


def radial(n, l, r):
    norm = sqrt((2 / n)**3 * factorial(n - l - 1) / (2 * n * factorial(n + l)))
    x = 2 * r / n
    return norm * np.exp(-x / 2) * x**l * eval_genlaguerre(n - l - 1, 2*l + 1, x)


# Hydrogen 1s-2p: dipole integral and Born form factor from the wave functions
r = 20 * (nodes + 1)
wr = 20 * weights
product = radial(1, 0, r) * radial(2, 1, r) * r**2 * wr
dipole = np.sum(product * r)
gap_h = 0.375
f_h = 2 * gap_h * dipole**2 / 3
log_k = np.linspace(np.log(1e-3), np.log(20), 900)
k_grid = np.exp(log_k)
form = np.array([sqrt(3) * np.sum(product * spherical_jn(1, k * r))
                 for k in k_grid])
primitive = CubicSpline(log_k, (form / k_grid)**2).antiderivative()


def born_integral(k_fast, k_slow):
    k_min = 2 * gap_h / (k_fast + k_slow)      # equals k_fast - k_slow
    k_max = np.minimum(k_fast + k_slow, 20.0)
    return primitive(np.log(k_max)) - primitive(np.log(k_min))


def gaunt_born(energy):
    k_fast = np.sqrt(2 * energy)
    k_slow = np.sqrt(2 * (energy - gap_h))
    sigma = 8 * pi / k_fast**2 * born_integral(k_fast, k_slow)
    return sigma * energy * gap_h * sqrt(3) / (2 * pi**2 * f_h)


s = 3.5 * (nodes + 1)
ws = 3.5 * weights


def gaunt_mean(temp):
    return np.sum(ws * 2 * s * np.exp(-s**2) * gaunt_born(gap_h + temp * s**2))


# Test: spontaneous rate against the SI dipole formula
omega = gap_h * EV * sc.e / sc.hbar
moment2 = (sc.e * A0 * dipole)**2 / 3
a_si = omega**3 * moment2 / (3 * pi * sc.epsilon_0 * sc.hbar * sc.c**3)
a_h = einstein_a(gap_h, f_h, 1 / 3)
assert abs(a_h / TIME / a_si - 1) < 1e-6

# Test: logarithmic growth of the Gaunt factor at high energy
slope = (gaunt_born(2000.0) - gaunt_born(200.0)) / np.log(10)
assert abs(slope / (sqrt(3) / (2 * pi)) - 1) < 0.01

# Practical coefficient, in cm^-3 K^-1/2 eV^-3, for unit Gaunt factor
coefficient = threshold(1 / EV, 1 / KELVIN, 1.0) * DENSITY
published = 1.6e12
gaunt_implied = coefficient / published


# Test: downward rate integrated over speeds, and the density it demands
def direct_deexcitation(temp):
    def integrand(v):
        sigma = 8 * pi / (3 * v**2) * born_integral(sqrt(v*v + 2*gap_h), v)
        maxwell = 4*pi * v**2 * (2*pi*temp)**-1.5 * np.exp(-v*v / (2*temp))
        return v * sigma * maxwell
    return quad(integrand, 1e-9, 10 * sqrt(temp), epsabs=1e-13, epsrel=1e-8,
                limit=200)[0]


worst = 0.0
for temp_ev in (1.0, 10.0, 100.0):
    temp = temp_ev / EV
    q_direct = direct_deexcitation(temp)
    mean = gaunt_mean(temp)
    q_formula = deexcitation(gap_h, f_h, 1 / 3, temp, mean)
    worst = max(worst, abs(q_formula / q_direct - 1))
    needed = 10 * a_h / q_direct * DENSITY
    practical = coefficient / mean * sqrt(temp * KELVIN) * (gap_h * EV)**3
    assert abs(practical / needed - 1) < 1e-4
assert worst < 1e-4
temp_match = brentq(lambda t: gaunt_mean(t) - gaunt_implied, 0.003, 20)

# Five hydrogen shells: oscillator strengths from radial integrals
N = 5
rs = 75 * (nodes + 1)
wrs = 75 * weights
shell_f = np.zeros((N + 1, N + 1))
for lo in range(1, N):
    for up in range(lo + 1, N + 1):
        gap = 0.5 / lo**2 - 0.5 / up**2
        total = 0.0
        for l in range(lo):
            for m in (l - 1, l + 1):
                if 0 <= m < up:
                    integral = np.sum(wrs * rs**3 * radial(lo, l, rs)
                                      * radial(up, m, rs))
                    total += max(l, m) * integral**2
        shell_f[lo, up] = 2 * gap * total / (3 * lo**2)


def departures(density, temp, gaunt):
    """Populations relative to Boltzmann values, ground shell set to one."""
    rate = np.zeros((N, N))                    # rate[i, j]: from i to j
    boltz = np.array([n**2 * np.exp(-(0.5 - 0.5 / n**2) / temp)
                      for n in range(1, N + 1)])
    for lo in range(1, N):
        for up in range(lo + 1, N + 1):
            gap = 0.5 / lo**2 - 0.5 / up**2
            ratio = lo**2 / up**2
            f = shell_f[lo, up]
            down = density * deexcitation(gap, f, ratio, temp, gaunt)
            rate[up-1, lo-1] = down + einstein_a(gap, f, ratio)
            rate[lo-1, up-1] = down * boltz[up-1] / boltz[lo-1]
    matrix = np.diag(rate.sum(axis=1)) - rate.T
    excited = np.linalg.solve(matrix[1:, 1:], -matrix[1:, 0])
    return np.concatenate(([1.0], excited / boltz[1:]))


temp_k = 10000.0
temp = temp_k / KELVIN
gap21, gap32 = 0.375, 0.5 / 4 - 0.5 / 9
dens_high = threshold(gap21, temp, gaunt_implied)
dens_low = threshold(gap32, temp, gaunt_implied)
b_high = departures(dens_high, temp, gaunt_implied)
b_low = departures(dens_low, temp, gaunt_implied)
assert np.all(np.abs(b_high[1:] - 10 / 11) < 0.02)
assert b_low[1] < 0.15 and 0.7 < b_low[2] / b_low[1] < 1.1

# Worked example with round model parameters
gap_ev, f_model, ratio_model = 3.0, 0.3, 1 / 3
gap = gap_ev / EV
a_model = einstein_a(gap, f_model, ratio_model)
q_model = deexcitation(gap, f_model, ratio_model, temp, gaunt_implied)
n_model = 10 * a_model / q_model
rounded_rule = published * sqrt(temp_k) * gap_ev**3
assert abs(n_model * DENSITY / rounded_rule - 1) < 1e-8

print(f"Coefficient in atomic units times G: {threshold(1, 1, 1):.4e}")
print(f"Coefficient times G: {coefficient:.4e} cm^-3 K^-1/2 eV^-3")
print(f"Coefficient of the criterion: {published:.2e} cm^-3 K^-1/2 eV^-3")
print(f"Gaunt factor implied by it: {gaunt_implied:.4f}")
print(f"Coefficient for G = 0.2: {coefficient/0.2:.3e} cm^-3 K^-1/2 eV^-3")
print(f"Two-level population / Boltzmann at tenfold: {1/(1+1/10):.4f}")
print("Model line:")
print(f"  gap: {gap_ev:.1f} eV = {gap:.5f} hartree")
print(f"  temperature: {temp_k:.0f} K = {temp:.6f} hartree")
print(f"  f: {f_model:.2f}, g_l/g_u: {ratio_model:.4f}")
print(f"  A: {a_model/TIME:.4e} s^-1")
print(f"  q_ul at implied G: {q_model*RATE:.4e} cm^3/s")
print(f"  minimum density: {n_model*DENSITY:.4e} cm^-3 = {n_model:.4e} a.u.")
for gaunt in (0.05, 0.1, 0.2, 0.5):
    print(f"  minimum density for G = {gaunt:.2f}: "
          f"{threshold(gap, temp, gaunt)*DENSITY:.3e} cm^-3")
print("Hydrogen 1s-2p, first Born approximation:")
print(f"  gap: {gap_h*EV:.4f} eV, f: {f_h:.4f}")
print(f"  A: {a_h/TIME:.4e} s^-1")
print(f"  high-energy slope dg/dlnE: {slope:.4f}, limit {sqrt(3)/(2*pi):.4f}")
for temp_ev in (1, 3, 10, 30, 100):
    mean = gaunt_mean(temp_ev / EV)
    print(f"  T = {temp_ev} eV: G = {mean:.4f}, "
          f"coefficient = {coefficient/mean:.3e} cm^-3 K^-1/2 eV^-3")
print(f"  T where G has the implied value: {temp_match*EV:.2f} eV")
print(f"  largest relative error of rate formula: {worst:.1e}")
print(f"Five-shell model, T = {temp_k:.0f} K, implied G:")
print(f"  gaps 1-2 and 2-3: {gap21*EV:.4f} and {gap32*EV:.4f} eV")
print(f"  density from gap 1-2: {dens_high*DENSITY:.3e} cm^-3")
print("  b of shells 2..5: " + ", ".join(f"{b:.4f}" for b in b_high[1:]))
print(f"  density from gap 2-3: {dens_low*DENSITY:.3e} cm^-3")
print("  b of shells 2..5: " + ", ".join(f"{b:.4f}" for b in b_low[1:]))
print(f"  b3/b2 at the lower density: {b_low[2]/b_low[1]:.4f}")
print("verified")
```

Printed output:

```
Coefficient in atomic units times G: 4.2735e-07
Coefficient times G: 2.5471e+11 cm^-3 K^-1/2 eV^-3
Coefficient of the criterion: 1.60e+12 cm^-3 K^-1/2 eV^-3
Gaunt factor implied by it: 0.1592
Coefficient for G = 0.2: 1.274e+12 cm^-3 K^-1/2 eV^-3
Two-level population / Boltzmann at tenfold: 0.9091
Model line:
  gap: 3.0 eV = 0.11025 hartree
  temperature: 10000 K = 0.031668 hartree
  f: 0.30, g_l/g_u: 0.3333
  A: 3.9053e+07 s^-1
  q_ul at implied G: 9.0400e-08 cm^3/s
  minimum density: 4.3200e+15 cm^-3 = 6.4016e-10 a.u.
  minimum density for G = 0.05: 1.375e+16 cm^-3
  minimum density for G = 0.10: 6.877e+15 cm^-3
  minimum density for G = 0.20: 3.439e+15 cm^-3
  minimum density for G = 0.50: 1.375e+15 cm^-3
Hydrogen 1s-2p, first Born approximation:
  gap: 10.2043 eV, f: 0.4162
  A: 6.2683e+08 s^-1
  high-energy slope dg/dlnE: 0.2757, limit 0.2757
  T = 1 eV: G = 0.0581, coefficient = 4.383e+12 cm^-3 K^-1/2 eV^-3
  T = 3 eV: G = 0.1078, coefficient = 2.363e+12 cm^-3 K^-1/2 eV^-3
  T = 10 eV: G = 0.2119, coefficient = 1.202e+12 cm^-3 K^-1/2 eV^-3
  T = 30 eV: G = 0.3687, coefficient = 6.909e+11 cm^-3 K^-1/2 eV^-3
  T = 100 eV: G = 0.6057, coefficient = 4.205e+11 cm^-3 K^-1/2 eV^-3
  T where G has the implied value: 5.96 eV
  largest relative error of rate formula: 1.9e-13
Five-shell model, T = 10000 K, implied G:
  gaps 1-2 and 2-3: 10.2043 and 1.8897 eV
  density from gap 1-2: 1.700e+17 cm^-3
  b of shells 2..5: 0.9078, 0.9069, 0.9068, 0.9068
  density from gap 2-3: 1.080e+15 cm^-3
  b of shells 2..5: 0.0592, 0.0511, 0.0506, 0.0506
  b3/b2 at the lower density: 0.8641
verified
```
